# Inverse-square electron density at the trigonometric–hyperbolic boundary of an undoped film: a program that tests the result

```python
"""
Result under test: in an undoped film between two unequal gates, with
  C = (psi'/Vt)^2 - 2 q n/(eps Vt)   (constant across the film),
the case C = 0 has electron density n = A/(x+d)^2, A = 2 eps Vt/q.
C < 0 gives A k^2/sin^2(k(x+d)), C > 0 gives A k^2/sinh^2(k(x+d)), |C| = 4k^2.
Symbols: x distance from front surface, d distance of the virtual plane
beyond it, psi potential (zero: intrinsic level at the Fermi level),
Vt thermal voltage, U1 and U2 gate voltages less work-function offsets.
The independent road is a numerical two-gate boundary-value solution.
SI units inside; the numerical film coordinate is s = x/thickness.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_bvp, simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

q, kB, eps0 = sc.e, sc.k, sc.epsilon_0
nm = 1e-9
temp = 300.0
eps_film, eps_ox = 16.0 * eps0, 3.9 * eps0
n_i = 2.0e19                  # rough germanium value, m^-3
gap = 0.66                    # rough germanium gap, eV
thick, t_front, t_back = 40 * nm, 2 * nm, 10 * nm
d = 20 * nm
Vt = kB * temp / q
A = 2 * eps_film * Vt / q


def boundary_gates(dist, kelvin, intrinsic):
    """Gate voltages that put the film at C = 0."""
    v = kB * kelvin / q
    a = 2 * eps_film * v / q
    far = dist + thick
    u1 = v * np.log(a / (intrinsic * dist**2))
    u1 += eps_film * t_front / eps_ox * 2 * v / dist
    u2 = v * np.log(a / (intrinsic * far**2))
    u2 -= eps_film * t_back / eps_ox * 2 * v / far
    return u1, u2


def solve_film(u1, u2, acceptors=0.0, holes=0.0):
    """Numerical Poisson solution; returns psi/Vt and its s-derivative."""
    strength = q * n_i * thick**2 / (eps_film * Vt)
    l1 = eps_film * t_front / (eps_ox * thick)
    l2 = eps_film * t_back / (eps_ox * thick)

    def rhs(s, y):
        charge = np.exp(y[0]) + acceptors / n_i - holes * np.exp(-y[0])
        return np.vstack((y[1], strength * charge))

    def gates(ya, yb):
        return np.array([u1 / Vt - ya[0] + l1 * ya[1],
                         yb[0] - u2 / Vt + l2 * yb[1]])

    s = np.linspace(0, 1, 101)
    guess = np.vstack((np.full_like(s, 7.0), np.zeros_like(s)))
    result = solve_bvp(rhs, gates, s, guess, tol=1e-9, max_nodes=20000)
    assert result.success, result.message
    return result.sol


def film_constant(sol, s=0.0):
    """C times thickness squared, from the numerical solution."""
    u, slope = sol(s)
    return slope**2 - 2 * q * n_i * thick**2 / (eps_film * Vt) * np.exp(u)


U1, U2 = boundary_gates(d, temp, n_i)
s = np.linspace(0, 1, 401)
x = s * thick
base = solve_film(U1, U2)
n_num = n_i * np.exp(base(s)[0])
field_num = -base(s)[1] * Vt / thick
n_law = A / (x + d)**2

# density, field, stress balance and sheet density at the boundary
assert np.max(np.abs(n_num / n_law - 1)) < 1e-6
assert np.max(np.abs(field_num * (x + d) / (2 * Vt) - 1)) < 1e-6
stress = eps_film * field_num**2 / 2
pressure = n_num * kB * temp
assert np.max(np.abs(stress / pressure - 1)) < 1e-5
sheet = A * thick / (d * (d + thick))
sheet_num = simpson(n_num, x=x)
assert abs(sheet_num / sheet - 1) < 1e-6

# the boundary voltage found without the formula
U2_root = brentq(lambda v: film_constant(solve_film(U1, v)),
                 U2 - 0.03, U2 + 0.04, xtol=1e-10)
assert abs(U2_root - U2) < 1e-6


def off_boundary(shift):
    """Numerical film with shifted back gate, tested on the general law."""
    sol = solve_film(U1, U2 + shift)
    c_all = film_constant(sol, s)
    c = c_all[0]
    assert np.max(np.abs(c_all - c)) < 1e-5
    assert np.sign(c) == -np.sign(shift)
    k = np.sqrt(abs(c)) / 2
    slope = -sol(0.0)[1]
    if c < 0:
        plane = np.arctan2(2 * k, slope) / k
        shape = k**2 / np.sin(k * (s + plane))**2
    else:
        plane = np.arctanh(2 * k / slope) / k
        shape = k**2 / np.sinh(k * (s + plane))**2
    density = n_i * np.exp(sol(s)[0])
    reduced = density * thick**2 / A
    assert np.max(np.abs(reduced / shape - 1)) < 1e-5
    # w = n^(-1/2) must obey w'' = C w/4
    h, mid = 0.05, 0.5
    w = np.exp(-sol(np.array([mid - h, mid, mid + h]))[0] / 2)
    curvature = (w[0] - 2 * w[1] + w[2]) / h**2
    assert abs(curvature / (c * w[1] / 4) - 1) < 2e-3
    z = 1 + plane
    excess = reduced[-1] - 1 / z**2
    return c, k, plane, density[-1], reduced[-1] * z**2, excess, z, sol


# leading correction -C/12, with the size of the next term as tolerance
for small in (-0.001, 0.001):
    c, k, plane, nb, ratio, excess, z, sol = off_boundary(small)
    assert abs(excess / (-c / 12) - 1) < 0.25 * (k * z)**2 + 1e-3
trig = off_boundary(0.020)
hyper = off_boundary(-0.020)

# confinement in the fixed classical potential, four equivalent L valleys
m_long, m_trans = 1.59, 0.0815      # rough germanium masses
m_z = 1 / (1 / (3 * m_long) + 2 / (3 * m_trans))
mass = m_z * sc.m_e
wavelength = sc.h / np.sqrt(2 * np.pi * mass * kB * temp)


def subbands(points):
    dx = thick / (points + 1)
    pos = dx * np.arange(1, points + 1)
    energy = 2 * np.log((pos + d) / d)
    hop = sc.hbar**2 / (2 * mass * kB * temp * dx**2)
    levels, waves = eigh_tridiagonal(energy + 2 * hop,
                                     np.full(points - 1, -hop))
    weight = np.exp(-levels)
    local = wavelength * (waves**2 @ weight) / dx
    classical = simpson((d / (x + d))**2, x=x)
    total = wavelength * weight.sum() / classical
    return total, pos, local, local * np.exp(energy), levels


q_total, pos, q_local, q_ratio, levels = subbands(799)
assert abs(subbands(399)[0] / q_total - 1) < 3e-3
q_peak = pos[np.argmax(q_local)]
q_mid = q_ratio[len(pos) // 2]

# other neglected effects
m_dos = (16 * m_long * m_trans**2)**(1 / 3)
N_c = 2 * (2 * np.pi * m_dos * sc.m_e * kB * temp / sc.h**2)**1.5
degeneracy = n_law[0] / (2**1.5 * N_c)
acceptors = 1e21
doped = solve_film(U1, U2, acceptors, 1.0)
doping_change = np.max(np.abs(np.exp(doped(s)[0]) * n_i / n_num - 1))
trap_density = 2e15                 # rough, per m^2 per eV
neutral = 0.10                      # rough, eV above valence edge
n_ends = n_law[[0, -1]]
filled = gap - neutral - Vt * np.log(N_c / n_ends)
trapped = trap_density * filled
trap_shift = q * trapped * np.array([t_front, t_back]) / eps_ox
ox_field = eps_film * field_num[[0, -1]] / eps_ox
hot = 358.0
n_i_hot = n_i * (hot / temp)**1.5 * np.exp(
    gap * q / (2 * kB) * (1 / temp - 1 / hot))
U1_hot, U2_hot = boundary_gates(d, hot, n_i_hot)
n_back_hot = 2 * eps_film * kB * hot / q**2 / (d + thick)**2
hole_ratio = (n_i / n_law[-1])**2
hole_ratio_hot = (n_i_hot / n_back_hot)**2

print(f"temperature {temp:.0f} K, thermal voltage {Vt*1e3:.3f} mV")
print(f"relative permittivity: film {eps_film/eps0:.1f}, "
      f"oxide {eps_ox/eps0:.1f}")
print(f"intrinsic density {n_i/1e6:.2e} cm^-3, gap {gap:.2f} eV")
print(f"film {thick/nm:.0f} nm, oxides {t_front/nm:.0f} and "
      f"{t_back/nm:.0f} nm")
print(f"virtual plane beyond front surface: {d/nm:.1f} nm")
print(f"A = {A*1e12:.4e} cm^-3 nm^2")
print(f"boundary gates: U1 {U1:.5f} V, U2 {U2:.5f} V")
print(f"U2 from numerical root search: {U2_root:.5f} V")
print("x (nm), density by law, numerical density (cm^-3):")
for j in range(0, 401, 100):
    print(f"  {x[j]/nm:4.0f}  {n_law[j]/1e6:.4e}  {n_num[j]/1e6:.4e}")
print(f"largest relative density error "
      f"{np.max(np.abs(n_num/n_law-1)):.1e}")
print(f"surface potentials: front {Vt*np.log(n_law[0]/n_i):.5f} V, "
      f"back {Vt*np.log(n_law[-1]/n_i):.5f} V")
print(f"film field: front {field_num[0]/1e8:.5f}, "
      f"back {field_num[-1]/1e8:.5f} MV/cm")
print(f"electron pressure: front {pressure[0]:.1f}, "
      f"back {pressure[-1]:.1f} Pa")
print(f"electric stress: front {stress[0]:.1f}, "
      f"back {stress[-1]:.1f} Pa")
print(f"sheet density: law {sheet/1e4:.4e}, "
      f"numerical {sheet_num/1e4:.4e} cm^-2")
for label, case in (("+20 mV trigonometric", trig),
                    ("-20 mV hyperbolic", hyper)):
    print(f"back gate {label}:")
    print(f"  C {case[0]/(thick/nm)**2:.4e} nm^-2, "
          f"k {case[1]/(thick/nm):.5f} nm^-1")
    print(f"  plane distance {case[2]*thick/nm:.3f} nm, "
          f"back density {case[3]/1e6:.4e} cm^-3")
    print(f"  back density over A/z^2: {case[4]:.4f}")
    back_field = -case[7](1.0)[1] * Vt / thick
    print(f"  back field {back_field/1e8:.5f} MV/cm")
print(f"confinement mass {m_z:.4f} m_e, "
      f"thermal wavelength {wavelength/nm:.2f} nm")
print(f"lowest two subbands above front band edge: "
      f"{levels[0]*Vt*1e3:.1f}, {levels[1]*Vt*1e3:.1f} meV")
print(f"quantum/classical sheet density {q_total:.3f}")
print(f"quantum/classical density at mid-film {q_mid:.3f}")
print(f"quantum density peak {q_peak/nm:.1f} nm from front")
print(f"equivalent potential shift {-Vt*np.log(q_total)*1e3:.1f} mV")
print(f"assumed trap density {trap_density/1e4:.1e} cm^-2 eV^-1, "
      f"neutral level {neutral:.2f} eV")
print(f"trapped sheet: front {trapped[0]/1e4:.2e}, "
      f"back {trapped[1]/1e4:.2e} cm^-2")
print(f"trap gate shift: front {trap_shift[0]*1e3:.1f}, "
      f"back {trap_shift[1]*1e3:.1f} mV")
print(f"acceptors {acceptors/1e6:.1e} cm^-3 with holes: "
      f"largest density change {doping_change*100:.2f} %")
print(f"conduction-band density of states {N_c/1e6:.3e} cm^-3")
print(f"degeneracy correction at front {degeneracy*100:.2f} %")
print(f"oxide field: front {ox_field[0]/1e8:.4f}, "
      f"back {ox_field[1]/1e8:.4f} MV/cm")
print(f"back hole/electron ratio at {temp:.0f} K: {hole_ratio:.1e}")
print(f"at {hot:.0f} K: intrinsic density {n_i_hot/1e6:.2e} cm^-3, "
      f"hole/electron ratio {hole_ratio_hot:.1e}")
print(f"same d at {hot:.0f} K: density factor {hot/temp:.4f}, "
      f"U1 {U1_hot:.4f} V, U2 {U2_hot:.4f} V")
print("checks complete")
```

Output:

```
temperature 300 K, thermal voltage 25.852 mV
relative permittivity: film 16.0, oxide 3.9
intrinsic density 2.00e+13 cm^-3, gap 0.66 eV
film 40 nm, oxides 2 and 10 nm
virtual plane beyond front surface: 20.0 nm
A = 4.5717e+19 cm^-3 nm^2
boundary gates: U1 0.24485 V, U2 0.13148 V
U2 from numerical root search: 0.13148 V
x (nm), density by law, numerical density (cm^-3):
     0  1.1429e+17  1.1429e+17
    10  5.0797e+16  5.0797e+16
    20  2.8573e+16  2.8573e+16
    30  1.8287e+16  1.8287e+16
    40  1.2699e+16  1.2699e+16
largest relative density error 9.8e-13
surface potentials: front 0.22364 V, back 0.16684 V
film field: front 0.02585, back 0.00862 MV/cm
electron pressure: front 473.4, back 52.6 Pa
electric stress: front 473.4, back 52.6 Pa
sheet density: law 1.5239e+11, numerical 1.5239e+11 cm^-2
back gate +20 mV trigonometric:
  C -1.0336e-03 nm^-2, k 0.01608 nm^-1
  plane distance 20.044 nm, back density 1.7477e+16 cm^-3
  back density over A/z^2: 1.3782
  back field 0.00575 MV/cm
back gate -20 mV hyperbolic:
  C 1.1485e-03 nm^-2, k 0.01694 nm^-1
  plane distance 19.951 nm, back density 9.1184e+15 cm^-3
  back density over A/z^2: 0.7169
  back field 0.01140 MV/cm
confinement mass 0.1192 m_e, thermal wavelength 12.46 nm
lowest two subbands above front band edge: 26.2, 41.8 meV
quantum/classical sheet density 0.773
quantum/classical density at mid-film 1.005
quantum density peak 5.8 nm from front
equivalent potential shift 6.6 mV
assumed trap density 2.0e+11 cm^-2 eV^-1, neutral level 0.10 eV
trapped sheet: front 8.87e+10, back 7.74e+10 cm^-2
trap gate shift: front 8.2, back 35.9 mV
acceptors 1.0e+15 cm^-3 with holes: largest density change 1.61 %
conduction-band density of states 1.032e+19 cm^-3
degeneracy correction at front 0.39 %
oxide field: front 0.1061, back 0.0354 MV/cm
back hole/electron ratio at 300 K: 2.5e-06
at 358 K: intrinsic density 2.06e+14 cm^-3, hole/electron ratio 1.9e-04
same d at 358 K: density factor 1.1933, U1 0.2257 V, U2 0.0904 V
checks complete
```
